## Elastic constants and Cauchy pressure in the embedded-atom model

### 1. Premises and conventions

The crystal is a static, monatomic Bravais lattice without stress. In the embedded-atom model its energy per atom is

$$
E=F(\bar\rho)+\frac12\sum_{\mathbf R\neq 0}\phi(R),\qquad \bar\rho=\sum_{\mathbf R\neq 0}\rho(R). \tag{1}
$$

The sums run over the lattice vectors $\mathbf R$ from one atom to all others, and $R=|\mathbf R|$. The function $\rho(R)$ is the density that one atom contributes at distance $R$, $\phi(R)$ is a pair potential, and $F$ is the embedding function. The factor $1/2$ assigns half of each pair energy to each partner. The following premises are used.

1. $\rho$ and $\phi$ depend on distance alone and have finite range.
2. $\rho$ and $\phi$ are twice continuously differentiable near the distances that occur, and $F$ is twice continuously differentiable near the equilibrium density $\bar\rho_0$.
3. From Section 4 on, the lattice is cubic.

Primes denote derivatives with respect to the argument. $F'$ and $F''$ without argument are taken at $\bar\rho_0$. $\Omega$ is the volume per atom of the unstrained crystal. Repeated Cartesian indices are summed in products with strain components.

### 2. Strain as a change of distances

A homogeneous deformation with gradient $J$ maps $\mathbf R$ to $J\mathbf R$. The new length $\tilde R$ obeys

$$
\tilde R^2=\mathbf R^{T}J^{T}J\,\mathbf R=R^2+2\eta_{ij}R_iR_j,\qquad \eta=\tfrac12(J^{T}J-1). \tag{2}
$$

Since $E$ depends on distances alone, it depends on $J$ through the Lagrangian strain $\eta$ alone, and a rigid rotation drops out.

The deformed crystal is again a Bravais lattice, so inversion through any atom is still a symmetry. The force on that atom equals its own negative and therefore vanishes. No internal displacement has to be added to the homogeneous deformation.

The elastic constants are defined by

$$
\Omega\,C_{ijkl}=\left.\frac{\partial^2E}{\partial\eta_{ij}\,\partial\eta_{kl}}\right|_{\eta=0}, \tag{3}
$$

where the nine components $\eta_{ij}$ in (2) are treated as independent in the differentiation. For a symmetric gradient $J=1+\varepsilon$, equation (2) gives $\eta=\varepsilon+\varepsilon^2/2$. At zero stress the term of $E$ linear in $\eta$ is absent, so $\varepsilon^2/2$ enters the energy from third order on. To second order,

$$
E=E_0+\frac{\Omega}{2}\,C_{ijkl}\,\varepsilon_{ij}\varepsilon_{kl},
$$

and the constants in (3) are the ordinary elastic constants of the stress-free crystal.

### 3. The general formula

Differentiating (2) gives $2\tilde R\,\partial\tilde R/\partial\eta_{ij}=2R_iR_j$, hence

$$
\frac{\partial\tilde R}{\partial\eta_{ij}}=\frac{R_iR_j}{\tilde R}. \tag{4}
$$

The components $R_i$ on the right belong to the unstrained lattice and are constants. For any twice differentiable function $f$,

$$
\frac{\partial f(\tilde R)}{\partial\eta_{ij}}=\frac{f'(\tilde R)}{\tilde R}\,R_iR_j .
$$

A second application of (4), followed by $\eta=0$, gives

$$
\left.\frac{\partial^2 f(\tilde R)}{\partial\eta_{ij}\partial\eta_{kl}}\right|_{0}
=\frac1R\left(\frac{f'}{R}\right)'R_iR_jR_kR_l
=\left(f''-\frac{f'}{R}\right)\frac{R_iR_jR_kR_l}{R^2}. \tag{5}
$$

Three lattice sums follow:

$$
\begin{aligned}
V_{ij}&=\sum_{\mathbf R\neq0}\rho'(R)\,\frac{R_iR_j}{R},\\
W_{ijkl}&=\sum_{\mathbf R\neq0}\left(\rho''-\frac{\rho'}{R}\right)\frac{R_iR_jR_kR_l}{R^2},\\
B_{ijkl}&=\frac12\sum_{\mathbf R\neq0}\left(\phi''-\frac{\phi'}{R}\right)\frac{R_iR_jR_kR_l}{R^2}.
\end{aligned} \tag{6}
$$

Here $V_{ij}$ is the first derivative of $\bar\rho$ with respect to strain, $W_{ijkl}$ is its second derivative, and $B_{ijkl}$ is the second derivative of the pair energy. The chain rule for the embedding energy reads

$$
\frac{\partial^2F(\bar\rho)}{\partial\eta_{ij}\partial\eta_{kl}}
=F'\,\frac{\partial^2\bar\rho}{\partial\eta_{ij}\partial\eta_{kl}}
+F''\,\frac{\partial\bar\rho}{\partial\eta_{ij}}\frac{\partial\bar\rho}{\partial\eta_{kl}} .
$$

Insertion into (3) gives

$$
\boxed{\;\Omega\,C_{ijkl}=B_{ijkl}+F'\,W_{ijkl}+F''\,V_{ij}V_{kl}\;} \tag{7}
$$

The first two terms combine into one pair term. With the effective pair potential

$$
\psi(R)=\phi(R)+2F'\rho(R), \tag{8}
$$

in which $F'$ is a fixed number,

$$
M_{ijkl}\equiv B_{ijkl}+F'W_{ijkl}
=\frac12\sum_{\mathbf R\neq0}\left(\psi''-\frac{\psi'}{R}\right)\frac{R_iR_jR_kR_l}{R^2}. \tag{9}
$$

The first derivative of $E$ is treated in the same way, and zero stress becomes

$$
\frac12\sum_{\mathbf R\neq0}\psi'(R)\,\frac{R_iR_j}{R}=0. \tag{10}
$$

The split between $F$ and $\phi$ is not unique. The replacement $F\to F+c\bar\rho$, $\phi\to\phi-2c\rho$ with constant $c$ leaves (1) unchanged. It also leaves $\psi$ and $F''$ unchanged, so both terms of $\Omega C_{ijkl}=M_{ijkl}+F''V_{ij}V_{kl}$ are independent of this choice. If instead the density is rescaled by a factor $\lambda>0$ and $F$ is adjusted to keep the energy, $V_{ij}$ acquires the factor $\lambda$ and $F''$ the factor $\lambda^{-2}$. The product $F''V_{ij}V_{kl}$ and the sign of $F''$ stay the same.

### 4. Cubic symmetry and the Cauchy pressure

Let the axes lie along the cube edges. The reflection $x\to-x$ maps the lattice onto itself and reverses the sign of $V_{12}$, so $V_{12}=0$. The other off-diagonal components vanish likewise. Permutations of the axes make the diagonal components equal. Thus

$$
V_{ij}=V\delta_{ij},\qquad V=V_{11}=\frac13\sum_{\mathbf R\neq0}\rho'(R)\,R. \tag{11}
$$

In Voigt notation $C_{11}=C_{1111}$, $C_{12}=C_{1122}$ and $C_{44}=C_{2323}$, which equals $C_{1212}$ by cubic symmetry. Equation (7) becomes

$$
\begin{aligned}
\Omega C_{11}&=M_{1111}+F''V^2,\\
\Omega C_{12}&=M_{1122}+F''V^2,\\
\Omega C_{44}&=M_{1212}.
\end{aligned} \tag{12}
$$

The last line has no embedding curvature because $V_{12}=0$: to first order the density changes by $V(\eta_{11}+\eta_{22}+\eta_{33})$, which is zero for a shear.

The product $R_iR_jR_kR_l$ in (9) does not change when its indices are permuted. Therefore $M_{1122}=M_{1212}$, and subtraction of the last two lines of (12) gives the Cauchy pressure

$$
\boxed{\;P_C\equiv C_{12}-C_{44}=\frac{F''V_{11}^2}{\Omega}\;} \tag{13}
$$

Three cases follow.

- If $F''>0$ and $V\neq0$, then $C_{12}>C_{44}$. The condition $V\neq0$ is met when $\rho$ does not increase with distance and $\rho'<0$ on at least one occupied shell, because then $V<0$ by (11).
- If $F''=0$, then $C_{12}=C_{44}$, the Cauchy relation of pair potentials.
- If $C_{12}<C_{44}$, then $F''<0$ at the equilibrium density. No embedding function that is convex there can give such constants.

An example of the first case is $F=-A\sqrt{\bar\rho}$ with $A>0$. It has $F''=A/(4\bar\rho_0^{3/2})>0$, hence $P_C=AV^2/(4\Omega\bar\rho_0^{3/2})$.

### 5. The fcc lattice with nearest neighbours

Let $a$ be the cubic lattice constant, so $\Omega=a^3/4$. The twelve nearest neighbours lie at $\frac a2(\pm1,\pm1,0)$ and the permutations of these vectors, at distance $R_1=a/\sqrt2$. Eight of them have $x^2=a^2/4$ and four have $x=0$. Four have both $x$ and $y$ different from zero. Hence

$$
\sum x^4=8\left(\frac a2\right)^4=\frac{a^4}{2},\qquad
\sum x^2y^2=4\left(\frac a2\right)^4=\frac{a^4}{4}. \tag{14}
$$

Let $\rho$ and $\phi$ vanish near and beyond the second shell. Every bond then carries the same factor in (9), and (14) gives $M_{1111}=2M_{1122}$. From (12),

$$
C_{11}-C_{12}=\frac{M_{1111}-M_{1122}}{\Omega}=\frac{M_{1122}}{\Omega}=C_{44}.
$$

With the tetragonal shear constant $C'=(C_{11}-C_{12})/2$ this reads

$$
\boxed{\;C_{44}=2C',\qquad C_{11}=C_{12}+C_{44}\;} \tag{15}
$$

for every choice of $F$, $\rho$ and $\phi$ in the nearest-neighbour model.

The remaining factors follow from the zero-stress condition. With one shell, (10) requires $\psi'(R_1)=0$. Using $R_1^2=a^2/2$ in (9),

$$
C_{44}=\frac{4}{a^3}\cdot\frac12\,\psi''(R_1)\,\frac{a^4/4}{a^2/2}=\frac{\psi''(R_1)}{a}. \tag{16}
$$

Equation (11) with twelve bonds gives $V=4R_1\rho'(R_1)$, so

$$
P_C=\frac{16R_1^2\,[\rho'(R_1)]^2F''}{a^3/4}=\frac{32\,[\rho'(R_1)]^2F''}{a}. \tag{17}
$$

The origin of constraint (15) becomes visible when the six second neighbours at $(\pm a,0,0)$ and permutations are admitted. They have $\sum x^4=2a^4$ and $\sum x^2y^2=0$, so they add to $M_{1111}$ but not to $M_{1122}$. Then

$$
C_{11}-C_{12}-C_{44}=\frac4a\left[\psi''(a)-\frac{\psi'(a)}{a}\right], \tag{18}
$$

while (13) keeps its form, with both shells included in $V$. A second shell can lift the constraint on $C_{11}$, but it cannot separate the sign of the Cauchy pressure from the sign of $F''$.

### 6. Stability does not require a positive Cauchy pressure

A stress-free cubic crystal is stable against small homogeneous strains if its quadratic strain energy is positive definite. This means

$$
C_{11}+2C_{12}>0,\qquad C_{11}-C_{12}>0,\qquad C_{44}>0 .
$$

In the nearest-neighbour fcc model $C_{12}=C_{44}+P_C$ and $C_{11}=2C_{44}+P_C$. The three conditions reduce to

$$
C_{44}>0,\qquad P_C>-\frac43\,C_{44}. \tag{19}
$$

The interval $-\frac43C_{44}<P_C<0$ is thus stable against homogeneous strain and out of reach of every convex embedding function.

### 7. Least error of a convex model

Let the constants to be reproduced be $C_{11}^{t}$, $C_{12}^{t}$ and $C_{44}^{t}$, with $\Delta=C_{44}^{t}-C_{12}^{t}>0$. A model with $F''\ge0$ deviates from them by $d_{11}$, $d_{12}$ and $d_{44}$, where each $d$ is the model value minus the target. Since $C_{12}\ge C_{44}$ in the model,

$$
d_{12}-d_{44}=(C_{12}-C_{44})+\Delta\ge\Delta. \tag{20}
$$

The identity $d_{12}^2+d_{44}^2=\frac12(d_{12}-d_{44})^2+\frac12(d_{12}+d_{44})^2$ then gives

$$
d_{11}^2+d_{12}^2+d_{44}^2\ \ge\ \frac{\Delta^2}{2}. \tag{21}
$$

Equality requires $d_{11}=0$, $d_{12}=-d_{44}$ and $d_{12}-d_{44}=\Delta$, that is $d_{12}=\Delta/2$ and $d_{44}=-\Delta/2$.

Suppose that the target obeys (15) and that $C_{12}^t+C_{44}^t>0$. The bound is then attained by a nearest-neighbour fcc model with $F''=0$ and $C_{44}=C_{12}=(C_{12}^{t}+C_{44}^{t})/2$. By (15) this model has $C_{11}=C_{12}^{t}+C_{44}^{t}=C_{11}^{t}$, so $d_{11}=0$. Equation (16) shows that the required $C_{44}$ is obtained by the choice of $\psi''(R_1)$.

### 8. Numerical illustration: an fcc metal with negative Cauchy pressure

Consider a model fcc metal for a wiring line, with assumed lattice constant $a=$ 0.38 nm and assumed elastic constants $C_{12}^t=$ 200 GPa and $C_{44}^t=$ 250 GPa. The third constant is set by (15) to $C_{11}^t=$ 450 GPa. The Cauchy pressure is −50.0 GPa. The stability limit in (19) is −333 GPa, so the model metal is stable against homogeneous strain.

The density function near the first shell is assumed to be

$$
\rho(R)=\frac1{12}\exp\left[-\beta\left(\frac{R}{R_1}-1\right)\right],
$$

with assumed $\beta=$ 6. It is taken smoothly to zero before the second shell. The density is dimensionless and normalised to $\bar\rho_0=1$. Its derivatives at $R_1$ are $\rho'=-\beta/(12R_1)$ and $\rho''=\beta^2/(12R_1^2)$. Equation (11) gives $V=4R_1\rho'(R_1)=-\beta/3=$ −2.00.

**Curvature required by the target.** With $\Omega=a^3/4=$ 0.0137 nm³, equation (13) yields

$$
F''=\frac{(C_{12}^t-C_{44}^t)\,\Omega}{V^2},
$$

which is −1.07 eV. The embedding function has to be concave at the equilibrium density.

**An explicit model.** Let the slope be $F'=$ −3 eV, an assumed value. Zero stress and (16) then fix the pair potential at the first shell:

$$
\phi'(R_1)=-2F'\rho'(R_1),\qquad \phi''(R_1)=a\,C_{44}^t-2F'\rho''(R_1).
$$

The values are −11.2 eV/nm and 842 eV/nm². Together with the concave $F$ they reproduce all three target constants.

**The best convex model.** By Section 7 the least-squares optimum under $F''\ge0$ has $F''=0$ and the constants below.

| Constant | Target (GPa) | Best convex model (GPa) | Deviation (GPa) |
|---|---:|---:|---:|
| $C_{11}$ | 450 | 450 | 0 |
| $C_{12}$ | 200 | 225 | 25.0 |
| $C_{44}$ | 250 | 225 | −25.0 |

The convex model overestimates $C_{12}$ by 12.5 percent and underestimates $C_{44}$ by 10.0 percent. By (21), neither a longer range of $\rho$ and $\phi$ nor a different convex $F$ can lower the sum of squared deviations.